# Marcelin–De Donder kinetics: affinity, entropy production and the mass-action limit

## 1. Premises and conventions

Consider a closed, homogeneous system of volume $V$ with uniform temperature $T>0$, pressure $p$ and composition. One reversible reaction takes place,

$$\sum_i \alpha_i X_i \rightleftharpoons \sum_i \beta_i X_i ,\qquad \alpha_i,\beta_i\ge 0 ,$$

with net stoichiometric numbers $\nu_i=\beta_i-\alpha_i$. All participating species are present, so that their concentrations $c_i=n_i/V$ are positive and their chemical potentials $\mu_i$, taken per mole, are finite. The net rate $r$ is the rate of advance per unit volume, counted positive from left to right:

$$\frac{dn_i}{dt}=\nu_i V r. \tag{1}$$

The premises are as follows.

1. **Local equilibrium.** The Gibbs relation holds throughout the reaction:
$$dU=T\,dS-p\,dV+\sum_i\mu_i\,dn_i. \tag{2}$$
2. **Energy balance.** Heat $\delta Q$ enters at the temperature $T$, and the work done on the system is $-p\,dV$. Hence $dU=\delta Q-p\,dV$.
3. **Rate law.** With a positive function of state $\varphi$, which has the unit of $r$,
$$r=r_+-r_-,\qquad r_+=\varphi\,e^{u},\qquad r_-=\varphi\,e^{v}, \tag{3}$$
$$u=\frac{1}{RT}\sum_i\alpha_i\mu_i,\qquad v=\frac{1}{RT}\sum_i\beta_i\mu_i .$$

The affinity is defined by

$$\mathcal A=-\sum_i\nu_i\mu_i=\sum_i(\alpha_i-\beta_i)\mu_i=RT(u-v). \tag{4}$$

No equation of state has been chosen so far.

## 2. The De Donder relation

Dividing the two one-way rates in (3) cancels $\varphi$, and (4) gives

$$\frac{r_+}{r_-}=e^{u-v}=e^{\mathcal A/RT}. \tag{5}$$

This is the De Donder relation. Conversely, let two positive one-way rates satisfy (5). Define $\varphi=r_+e^{-u}$, which is positive. Then $r_+=\varphi e^u$ and $r_-=r_+e^{-(u-v)}=\varphi e^v$, which is (3). The rate law is therefore equivalent to the De Donder relation when $\varphi$ may be any positive function of state.

The reference levels of the chemical potentials do not affect this structure. Let species $i$ contain $\varepsilon_{ei}$ atoms of element $e$, and replace $\mu_i$ by $\mu_i+\sum_e\lambda_e(T)\varepsilon_{ei}$. Conservation of the elements, $\sum_i\nu_i\varepsilon_{ei}=0$, makes $u$ and $v$ shift by the same amount $s$. The affinity is unchanged, and replacing $\varphi$ by $\varphi e^{-s}$ leaves both one-way rates unchanged. A value of $\varphi$ thus belongs to a stated choice of reference levels.

## 3. Entropy production

Equating the two expressions for $dU$ in premises 1 and 2 gives

$$dS=\frac{\delta Q}{T}-\frac1T\sum_i\mu_i\,dn_i .$$

The first term is the entropy supplied with the heat. The second is the entropy produced inside the system. By (1) and (4), its rate per unit volume is

$$\sigma=-\frac1T\sum_i\mu_i\nu_i r=\frac{r\mathcal A}{T}. \tag{6}$$

Inserting (3) and (4),

$$\sigma=R\varphi\,(u-v)\left(e^u-e^v\right).$$

The exponential function increases strictly, so $u-v$ and $e^u-e^v$ have the same sign or vanish together. The identity $e^u-e^v=2e^{(u+v)/2}\sinh\frac{u-v}{2}$ makes this explicit:

$$\boxed{\;\sigma=2R\varphi\,e^{(u+v)/2}\,\frac{\mathcal A}{RT}\,\sinh\frac{\mathcal A}{2RT}\;\ge 0\;} \tag{7}$$

Equality holds if and only if $\mathcal A=0$, and by (5) this is also the condition $r=0$. The proof uses the values of the $\mu_i$ but no formula for their dependence on composition. It therefore holds for every equation of state under premises 1–3.

For several simultaneous reactions, each with its own law (3), $dn_i/dt$ is a sum over reactions. The production is then a sum of terms $r_\rho\mathcal A_\rho/T$, each non-negative by the same argument.

## 4. Reduction to mass action

Let the mixture be ideal, with a standard concentration $c^\circ$:

$$\mu_i=\mu_i^\circ(T)+RT\ln\frac{c_i}{c^\circ}. \tag{8}$$

Then $e^{\alpha_i\mu_i/RT}=e^{\alpha_i\mu_i^\circ/RT}(c_i/c^\circ)^{\alpha_i}$, and similarly for $\beta_i$. Equation (3) becomes

$$r=k_+\prod_i\left(\frac{c_i}{c^\circ}\right)^{\alpha_i}-k_-\prod_i\left(\frac{c_i}{c^\circ}\right)^{\beta_i}, \tag{9}$$

$$k_+=\varphi\exp\frac{\sum_i\alpha_i\mu_i^\circ}{RT},\qquad k_-=\varphi\exp\frac{\sum_i\beta_i\mu_i^\circ}{RT}.$$

If $\varphi$ depends on temperature alone, so do $k_+$ and $k_-$, and (9) is the law of mass action. Their ratio is the equilibrium constant,

$$\frac{k_+}{k_-}=\exp\left(-\frac{\sum_i\nu_i\mu_i^\circ}{RT}\right)=K(T).$$

If $\varphi$ depends on composition, (5) and (7) still hold, but the coefficients in (9) then vary with composition.

## 5. Chemical potentials of a van der Waals mixture

Now let the mixture obey

$$p=\frac{nRT}{V-B}-\frac{D}{V^2},\qquad n=\sum_i n_i,\quad B=\sum_i n_ib_i,\quad D=\sum_{i,j}a_{ij}n_in_j, \tag{10}$$

with constant $b_i$, constant symmetric $a_{ij}=a_{ji}$, and $V>B$. The Helmholtz energy $F$ is required to approach that of the ideal mixture,

$$F_{\rm id}=\sum_i n_i\left[\mu_i^\circ+RT\ln\frac{n_i}{Vc^\circ}-RT\right],$$

when $V\to\infty$ at fixed $T$ and amounts. Since $p=-(\partial F/\partial V)_{T,n}$,

$$F-F_{\rm id}=\int_V^\infty\left(\frac{nRT}{V'-B}-\frac{nRT}{V'}-\frac{D}{V'^2}\right)dV'
=-nRT\ln\left(1-\frac BV\right)-\frac DV. \tag{11}$$

Differentiate with respect to $n_i$ at fixed $T$, $V$ and other amounts. The derivatives needed are $\partial n/\partial n_i=1$, $\partial B/\partial n_i=b_i$ and, by the symmetry of $a_{ij}$, $\partial D/\partial n_i=2\sum_ja_{ij}n_j$. With $c=\sum_ic_i$ and $\eta=\sum_ic_ib_i=B/V$, the result is

$$\mu_i=\mu_i^\circ+RT\ln\frac{\gamma_ic_i}{c^\circ},\qquad
\ln\gamma_i=-\ln(1-\eta)+\frac{c\,b_i}{1-\eta}-\frac{2}{RT}\sum_ja_{ij}c_j. \tag{12}$$

To first order in the concentrations,

$$\ln\gamma_i=\sum_jc_j\left(b_i+b_j-\frac{2a_{ij}}{RT}\right)+O(c^2), \tag{13}$$

so that $\gamma_i\to1$ and (8) is recovered on dilution at fixed temperature and mole fractions.

## 6. Rate law for the mixture of N₂, H₂ and NH₃

Apply the rate law to the reaction written as

$$\mathrm{N_2+3\,H_2\rightleftharpoons2\,NH_3},$$

with the subscripts N, H and A for the three molecules. The non-zero coefficients are $\alpha_{\rm N}=1$, $\alpha_{\rm H}=3$ and $\beta_{\rm A}=2$. That the law (3) holds with these coefficients is a premise of the model. Inserting (12) into (3) gives

$$r=k_+\frac{\gamma_{\rm N}c_{\rm N}(\gamma_{\rm H}c_{\rm H})^3}{(c^\circ)^4}-k_-\frac{(\gamma_{\rm A}c_{\rm A})^2}{(c^\circ)^2}, \tag{14}$$

with $k_+$ and $k_-$ as in Section 4. The affinity follows from (4) and (12):

$$\mathcal A=\mathcal A_c+RT\ln\Gamma,\qquad
\mathcal A_c=\mu_{\rm N}^\circ+3\mu_{\rm H}^\circ-2\mu_{\rm A}^\circ+RT\ln\frac{c_{\rm N}c_{\rm H}^3}{(c^\circ)^2c_{\rm A}^2}, \tag{15}$$

$$\ln\Gamma=\ln\frac{\gamma_{\rm N}\gamma_{\rm H}^3}{\gamma_{\rm A}^2}=-2\ln(1-\eta)+\frac{c\,(b_{\rm N}+3b_{\rm H}-2b_{\rm A})}{1-\eta}-\frac{2}{RT}\sum_j(a_{{\rm N}j}+3a_{{\rm H}j}-2a_{{\rm A}j})c_j .$$

Suppose that the activity coefficients are dropped from the rate law (14) but the mixture still obeys (10). The resulting rate $r_c$ has the one-way ratio $e^{\mathcal A_c/RT}$, and hence the sign of $\mathcal A_c$. The entropy production remains $r_c\mathcal A/T$, because (6) follows from the Gibbs relation and the balances alone. It is negative whenever $\mathcal A_c$ and $\mathcal A$ have opposite signs. With the chemical potentials of the equation of state in the rate law, (7) excludes such negative values.

## 7. Numerical illustration

Take a model mixture at $T=$ 700 K with $c^\circ=$ 1000 mol m⁻³ and the concentrations in the table. The van der Waals constants in the table are assumed, as is the combining rule $a_{ij}=\sqrt{a_ia_j}$, where $a_i=a_{ii}$.

| Species | $c_i$ / mol m⁻³ | $a_i$ / J m³ mol⁻² | $b_i$ / cm³ mol⁻¹ | $\gamma_i$ from (12) |
|---|---:|---:|---:|---:|
| N₂ | 500 | 0.15 | 40 | 1.103 |
| H₂ | 1500 | 0.03 | 30 | 1.148 |
| NH₃ | 800 | 0.40 | 40 | 1.018 |

The freedom of reference levels in Section 2, with one constant for each of the two elements, permits $\mu_{\rm N}^\circ=\mu_{\rm H}^\circ=0$ at this temperature. With this choice, the model takes the assumed values $\mu_{\rm A}^\circ=$ 3.5 kJ mol⁻¹ and $\varphi=$ 1 mol m⁻³ s⁻¹.

**State of the mixture.** The occupied fraction is $\eta=$ 0.0970, which satisfies $\eta<1$. Equation (10) gives a pressure of 17.1 MPa.

**Affinity.** The concentration part is $\mathcal A_c/RT=$ −0.233, and the non-ideal part is $\ln\Gamma=$ 0.477. Their sum is $\mathcal A/RT=$ 0.244. The non-ideal part reverses the sign, and the reaction runs towards NH₃.

**Rates.** Equation (3) gives

- $r_+=$ 2.82 mol m⁻³ s⁻¹,
- $r_-=$ 2.21 mol m⁻³ s⁻¹,
- $r=$ 0.610 mol m⁻³ s⁻¹.

The ratio $r_+/r_-=$ 1.28 equals $e^{\mathcal A/RT}$, as (5) requires.

**Entropy production.** From (6), $\sigma=$ 1.24 J K⁻¹ m⁻³ s⁻¹, a positive value in accordance with (7).

**Rate law without activity coefficients.** With the same $\varphi$ and $\mu_i^\circ$, setting every $\gamma_i=1$ in (14) gives $r_c=$ −0.443 mol m⁻³ s⁻¹. In the same van der Waals mixture this rate would produce entropy at $r_c\mathcal A/T=$ −0.899 J K⁻¹ m⁻³ s⁻¹. The negative value violates the second law, whereas the law (3) with the chemical potentials (12) satisfies it.